# Electron density in 4H-SiC with nitrogen on two inequivalent sites

## Problem

A 4H-SiC crystal contains nitrogen donors of total density $N$. Half of them sit on hexagonal sites (h), with binding energy $E_h=61$ meV, and half on quasicubic sites (k), with $E_k=126$ meV. The crystal also contains acceptors of density $N_A<N$, all of them negatively charged. Find the density $n$ of electrons in the conduction band at temperature $T$. Then

1. evaluate it at 300 K and at 100 K for $N=10^{17}$ and $N_A=10^{15}$ cm⁻³;
2. find which binding energy governs $n$ as $T\to0$, and how the answer depends on $N_A$.

The crystal is in thermal equilibrium. The conduction band has three equivalent minima, treated as parabolic, each with a density-of-states mass $m$ of 0.4 electron masses, a round model value. A donor holds at most one electron, and its bound state is a single orbital with two spin directions. Donors are isolated from one another, their binding energies are given inputs of the model that do not depend on $T$ or $N$, and holes are neglected.

## A tempting solution

The two sites are equally populated, so it seems fair to give every donor the mean binding energy

$$E_m=\frac{E_h+E_k}{2}=\frac{61+126}{2}\ \text{meV}=93.5\ \text{meV}.$$

For a single level, the ionised fraction has the form $n_m/(n_m+n)$, with

$$n_m=\frac{N_c}{2}\,e^{-E_m/k_BT},$$

where $N_c$ is the effective density of conduction states. (Both expressions are derived below; they are not where the trouble lies.) Charge neutrality then reads

$$n+N_A=N\,\frac{n_m}{n_m+n}.$$

Multiplying by $n_m+n$ and collecting powers of $n$ gives a quadratic equation,

$$n^2+(N_A+n_m)\,n-n_m(N-N_A)=0,$$

whose positive root is

$$n=-\frac{N_A+n_m}{2}+\sqrt{\frac{(N_A+n_m)^2}{4}+n_m(N-N_A)}.$$

For the stated densities this gives $7.6\times10^{16}$ cm⁻³ at 300 K and $1.4\times10^{15}$ cm⁻³ at 100 K. Both values are wrong for the two-site crystal, the second by a large factor.

## Where the fault lies

Neutrality counts charges, so what must be averaged over the sites is the ionised fraction. The tempting solution averages the energy instead and then computes the fraction. The two operations differ because the fraction is not a linear function of the energy.

The difference can be calculated. Let $n_h$ and $n_k$ be defined like $n_m$, but with $E_h$ and $E_k$, and put

$$x=\ln\frac{n_m}{n},\qquad d=\frac{E_k-E_h}{2k_BT}>0.$$

Since $E_h$ lies below the mean by half the energy difference and $E_k$ lies above it by the same amount, $n_h=n_me^{d}$ and $n_k=n_me^{-d}$. The two ionised fractions are therefore

$$f_h=\frac{1}{1+e^{-(x+d)}},\qquad f_k=\frac{1}{1+e^{-(x-d)}}.$$

Using $1/(1+e^{-u})=\tfrac12[1+\tanh(u/2)]$, their sum is

$$f_h+f_k=1+\frac12\left[\tanh\frac{x+d}{2}+\tanh\frac{x-d}{2}\right].$$

Next, $\tanh A+\tanh B=\sinh(A+B)/(\cosh A\cosh B)$ and $2\cosh A\cosh B=\cosh(A+B)+\cosh(A-B)$. With $A+B=x$ and $A-B=d$,

$$f_h+f_k=1+\frac{\sinh x}{\cosh x+\cosh d}.$$

The single mean level is the case $d=0$, where $\cosh d=1$. For $d>0$ the denominator is larger, so the sum lies closer to 1. At a given $n$, splitting the level thus moves the average ionised fraction towards one half. If fewer than half the donors are ionised, the mean level ionises too few; if more than half are, it ionises too many. The sign of the error in $n$ itself follows once the correct equation is available.

## The correct equation

**Electrons in the band.** Measure energy $E$ and chemical potential $\mu$ from the band edge. Three parabolic minima, with both spin directions, have the density of states

$$D(E)=\frac{3}{2\pi^2}\left(\frac{2m}{\hbar^2}\right)^{3/2}\sqrt E .$$

If $n\ll N_c$, the Fermi function may be replaced by $e^{(\mu-E)/k_BT}$. The integral $\int_0^\infty\sqrt E\,e^{-E/k_BT}dE=\tfrac{\sqrt\pi}{2}(k_BT)^{3/2}$ then gives

$$n=\frac{3}{4\pi^{3/2}}\left(\frac{2mk_BT}{\hbar^2}\right)^{3/2}e^{\mu/k_BT}.$$

With $\hbar=h/2\pi$, the bracket to the power $3/2$ equals $8\pi^{3/2}(2\pi mk_BT/h^2)^{3/2}$, so

$$n=N_c\,e^{\mu/k_BT},\qquad N_c=2\cdot3\left(\frac{2\pi mk_BT}{h^2}\right)^{3/2}.$$

**Electrons on the donors.** An empty donor has statistical weight 1. A donor on site $i$ (h or k) holding one electron has energy $-E_i$ and weight $e^{(\mu+E_i)/k_BT}$ for each of its $g=2$ states. The sum of weights is

$$Z_i=1+g\,e^{(E_i+\mu)/k_BT}=1+g\,e^{E_i/k_BT}\frac{n}{N_c}=1+\frac{n}{n_i},\qquad n_i=\frac{N_c}{g}e^{-E_i/k_BT}.$$

The empty donor is the ionised one, so the ionised fraction is

$$f_i=\frac1{Z_i}=\frac{n_i}{n_i+n}.$$

The density $n_i$ has a direct meaning: site $i$ is half ionised when $n=n_i$. The same $n$ appears in both fractions because both sites exchange electrons with one band and share one $\mu$. For this reason one also cannot solve each site separately and add the two densities.

**Neutrality.** Negative charge sits on free electrons and acceptors, positive charge on ionised donors:

$$n+N_A=\frac N2\left[\frac{n_h}{n_h+n}+\frac{n_k}{n_k+n}\right].$$

At $n=0$ the left side is $N_A$ and the right side is $N>N_A$. As $n$ grows, the left side rises without limit and the right side falls to zero. They meet once, so there is one positive solution.

## Solving for the density

Multiply by $(n_h+n)(n_k+n)$ and write $s=n_h+n_k$ and $p=n_hn_k$. The left side becomes

$$(n+N_A)(n^2+sn+p)=n^3+(N_A+s)n^2+(p+N_As)n+N_Ap .$$

The right side becomes

$$\frac N2\left[n_h(n_k+n)+n_k(n_h+n)\right]=\frac N2(sn+2p)=\frac N2sn+Np .$$

Subtracting gives the cubic equation $F(n)=n^3+an^2+bn+c=0$ with

$$a=N_A+n_h+n_k,$$

$$b=n_hn_k+\left(N_A-\frac N2\right)(n_h+n_k),\qquad c=n_hn_k(N_A-N).$$

To choose the correct root, look at the signs of $F$. At $n=-n_h$ and $n=-n_k$ the product containing $(n+n_h)(n+n_k)$ vanishes, leaving

$$F(-n_h)=\frac N2n_h(n_h-n_k)>0,\qquad F(-n_k)=-\frac N2n_k(n_h-n_k)<0 .$$

Also $F(0)=c<0$, while $F$ is negative for large negative $n$ and positive for large positive $n$. So there are three distinct real roots: one below $-n_h$, one between $-n_h$ and $-n_k$, and one above zero. The density is the largest root.

Remove the quadratic term by setting $n=t-a/3$:

$$t^3+\left(b-\frac{a^2}{3}\right)t+\left(\frac{2a^3}{27}-\frac{ab}{3}+c\right)=0 .$$

With

$$Q=\frac{a^2-3b}{9},\qquad R=\frac{2a^3-9ab+27c}{54},$$

this is $t^3-3Qt+2R=0$. Three distinct real roots require $Q>0$, so we may put $t=2\sqrt Q\cos\varphi$:

$$2Q^{3/2}(4\cos^3\varphi-3\cos\varphi)+2R=0
\quad\Longrightarrow\quad
\cos3\varphi=-\frac{R}{Q^{3/2}} .$$

Let $\theta=\arccos(-R/Q^{3/2})$, between 0 and $\pi$. The roots have $\varphi=\theta/3$, $\theta/3+2\pi/3$ and $\theta/3+4\pi/3$. The first angle lies between 0 and $\pi/3$, where the cosine is at least $1/2$; for the other two it is at most $1/2$. The largest root is therefore

$$\boxed{\,n=-\frac a3+2\sqrt Q\cos\frac\theta3\,}$$

As a check, let $E_h=E_k$. Then $n_h=n_k=n_m$, and the cubic is the quadratic of the single-level model multiplied by $n+n_m$. The extra root $-n_m$ is negative and does no harm.

When $n\ll a$, the two terms of the boxed formula nearly cancel and digits are lost. In deep freeze-out it is safer to solve the neutrality equation by bisection.

## Values at 300 K and 100 K

At 300 K, $k_BT=25.852$ meV and $N_c=1.9045\times10^{19}$ cm⁻³. Hence

$$n_h=\frac{N_c}{2}e^{-61/25.852}=8.995\times10^{17}\ \text{cm}^{-3},$$

$$n_k=\frac{N_c}{2}e^{-126/25.852}=7.279\times10^{16}\ \text{cm}^{-3}.$$

With densities in cm⁻³, the coefficients are

$$a=10^{15}+8.995\times10^{17}+7.279\times10^{16}=9.733\times10^{17},$$

$$b=6.547\times10^{34}-(4.9\times10^{16})(9.723\times10^{17})=1.783\times10^{34},$$

$$c=-(6.547\times10^{34})(9.9\times10^{16})=-6.482\times10^{51}.$$

They give $Q=9.931\times10^{34}$, $R=2.801\times10^{52}$ and $\theta=2.6795$ rad, so

$$n=-3.244\times10^{17}+3.951\times10^{17}=7.07\times10^{16}\ \text{cm}^{-3},$$

or $7.07\times10^{22}$ m⁻³. The ionised fractions are 92.7 % on h and 50.7 % on k. They return the charge balance:

$$(0.927+0.507)(5\times10^{16})-10^{15}=7.07\times10^{16}\ \text{cm}^{-3}.$$

The quasicubic donors are about half ionised because $n$ happens to be close to $n_k$. The chemical potential is 144.7 meV below the band edge, deeper than the k level itself. This agrees with the spin factor: half ionisation requires $\mu=-E_k-k_BT\ln2=-143.9$ meV.

At 100 K the same formula gives $n=7.5\times10^{15}$ cm⁻³. The ionised fractions are now 17.0 % on h and 0.01 % on k. Nearly all free electrons come from the hexagonal donors, while the quasicubic donors stay neutral. The mean-level model has no shallow donors to supply these electrons, and its result is 81 % below the two-site value. At 300 K it is 7.6 % above.

At high temperature both $n_h$ and $n_k$ are much larger than $N$. Then $f_i\approx1-n/n_i$, and replacing $n$ by $N-N_A$ in this small correction gives

$$n\approx(N-N_A)\left[1-\frac N2\left(\frac1{n_h}+\frac1{n_k}\right)\right].$$

The deeper site has the larger $1/n_i$ and delays full ionisation. At 600 K, $n=9.65\times10^{16}$ cm⁻³, still below $N-N_A=9.9\times10^{16}$ cm⁻³; 3.9 % of the k donors are neutral, against 1.2 % of the h donors.

These results were tested by finding $\mu$ directly from neutrality, with the band integral done by quadrature and the donor states summed one by one. At eight temperatures from 100 to 600 K the densities agree to better than one part in $10^8$. Using the Fermi function in place of the Boltzmann factor changes $n$ by at most 0.05 % at these temperatures.

## When the mean level errs low or high

At $n=n_m$ we have $x=0$, and both models ionise exactly half the donors. Suppose first that $n_m<N/2-N_A$. At $n=n_m$ the left side of neutrality, $n_m+N_A$, is then smaller than the right side, $N/2$, so the two-site solution lies above $n_m$. There $x<0$, and the mean level supplies fewer ionised donors than the two sites do. In the single-level equation the left side is therefore already too large at this $n$, and its solution must be lower.

If $n_m>N/2-N_A$, every inequality is reversed and the mean level gives too many electrons. The models agree when

$$n_m=\sqrt{n_hn_k}=\frac N2-N_A .$$

Since $n_m$ rises steadily with $T$ from zero, this happens at one temperature $T^*$, provided $N_A<N/2$. Here $T^*=224$ K, where both models give $n=4.9\times10^{16}$ cm⁻³. Agreement at one temperature is thus no evidence that the mean level is adequate. For $N_A\ge N/2$ there is no crossing, and the mean level gives too many electrons at every temperature.

## Which binding energy governs freeze-out

As $T\to0$, $n_k\ll n_h\ll N$. Electrons left over after filling the acceptors go to the deeper k donors first. The result depends on whether they suffice to fill them.

**No acceptors.** Assume $n\gg n_h$. Then $f_i\approx n_i/n$, and neutrality becomes

$$n\approx\frac N2\,\frac{n_h+n_k}{n}
\quad\Longrightarrow\quad n\approx\sqrt{\frac{Nn_h}{2}} .$$

The ratio $n/n_h=\sqrt{N/(2n_h)}$ is large, as assumed.

**Fewer acceptors than half the donors,** $0<N_A<N/2$. At low enough temperature $n_k\ll n\ll N_A$. The k donors are full, and

$$N_A\approx\frac N2\frac{n_h}{n_h+n}
\quad\Longrightarrow\quad n\approx n_h\frac{N/2-N_A}{N_A}.$$

**Acceptors equal to half the donors.** Now the h donors are almost empty and the k donors almost full, with $n_k\ll n\ll n_h$. Expanding both fractions,

$$n+\frac N2\approx\frac N2\left(1-\frac n{n_h}+\frac{n_k}{n}\right).$$

Cancel $N/2$, then multiply by $2n/N$:

$$n^2\left(\frac2N+\frac1{n_h}\right)\approx n_k
\quad\Longrightarrow\quad n\approx\sqrt{n_hn_k},$$

because $1/n_h\gg2/N$.

**More acceptors than half the donors,** $N/2<N_A<N$. The h donors are empty and the k donors partly filled:

$$N_A\approx\frac N2+\frac N2\frac{n_k}{n_k+n}
\quad\Longrightarrow\quad n\approx n_k\frac{N-N_A}{N_A-N/2}.$$

The exponential factors give these activation energies:

| Acceptors | Energy | Value (meV) |
|---|---|---|
| $N_A=0$ | $E_h/2$ | 30.5 |
| $0<N_A<N/2$ | $E_h$ | 61 |
| $N_A=N/2$ | $(E_h+E_k)/2$ | 93.5 |
| $N/2<N_A<N$ | $E_k$ | 126 |

The mean energy does appear, but at one special compensation. The powers of $T$ in $N_c$ must be divided out before such an energy is read from a plot of $\ln n$ against $1/T$: $T^{3/4}$ in the first case and $T^{3/2}$ in the others.

At 40 K all four laws agree with the numerical solution to within 0.2 %, for $N_A/N=0$, 0.01, 0.5 and 0.7. Without acceptors $n=2.19\times10^{13}$ cm⁻³; with $N_A=10^{15}$ cm⁻³ it is $4.68\times10^{11}$ cm⁻³. Acceptors amounting to 1 % of the donors thus reduce $n$ by a factor of about 47. For this $N_A$ the 61 meV law does not yet hold at 100 K, where $n$ exceeds $N_A$. The values describe band electrons in equilibrium; hopping between donors is outside the model.

## How far the donor model can be trusted

The bound state was taken as one orbital. Three band minima can combine into a singlet, taken here as the ground state, and a doublet at energy $\Delta_i$ above it. With spin, the doublet adds four states. Each has weight $e^{-\Delta_i/k_BT}$ relative to a ground state, so $g$ is replaced by

$$g_i=2+4e^{-\Delta_i/k_BT},\qquad 2<g_i<6 .$$

A larger $g_i$ lowers $n_i$, which lowers the right side of neutrality at every $n>0$ and hence the solution. At fixed ground-state binding energies, $g=2$ therefore gives an upper bound and, as long as only these six states are counted, $g=6$ a lower one. Higher bound states are left out here, and they raise $g_i$ further. In a hydrogen-like estimate with the model mass and a relative permittivity of 9.8, the 2s and 2p levels give 24 states bound by about 14 meV. Together with the doublet splittings used below, they bring $g_h$ to about 9 at 300 K, and at 600 K they push $n$ below the $g=6$ value. For a real donor $g=6$ is therefore not a strict lower bound.

At 300 K these bounds are $7.1\times10^{16}$ and $5.6\times10^{16}$ cm⁻³. Illustrative splittings of 10 meV on h and 50 meV on k give $6.5\times10^{16}$ cm⁻³, 8 % below the singlet result. This shift is about as large as the error of the mean level at 300 K, and both simplifications make the computed density too high. If a computed density exceeded a measured one by this amount at that temperature alone, the comparison could not show which simplification was to blame. The further digits printed in the numerical output belong to the model, not to a real sample.

The solution also fails when donors are dense enough to change their binding energies or form an impurity band, and when $n$ is no longer small compared with $N_c$. In the first case the level scheme itself must change. A rough scale for the change is the Coulomb energy at the mean donor spacing, $e^2N^{1/3}/(4\pi\varepsilon)$, where $e$ is the elementary charge and $\varepsilon$ the permittivity of the crystal. With $\varepsilon$ about 9.8 times the vacuum value, it is 7 meV at $N=10^{17}$ cm⁻³. If both binding energies were lowered by this amount, $n$ would rise by about 5 % at 300 K but by about 45 % at 100 K, whereas the spacing of the ionised donors alone, which are far fewer at 100 K, gives 3 meV and a rise of about 18 % there. Either way, the 100 K value above holds for the stated binding energies and is only a rough guide to a real crystal. When $n$ is not small compared with $N_c$, the neutrality argument survives, but $n$ must be computed with the Fermi function and the cubic no longer holds.

## Table of computed values

```
Binding energies h, k: 61, 126 meV
Total donors N: 1.000e+17 cm^-3; per site: 5.000e+16 cm^-3
Acceptors N_A: 1.000e+15 cm^-3
Valleys: 3; mass per valley: 0.4 electron masses
Intermediate values at 300 K, g = 2
kT: 25.8520 meV
N_c: 1.90451e+19 cm^-3
n_h: 8.99494e+17 cm^-3
n_k: 7.27858e+16 cm^-3
a: 9.732799e+17 cm^-3
b: 1.782865e+34 cm^-6
c: -6.481566e+51 cm^-9
Q: 9.930977e+34 cm^-6
R: 2.801394e+52 cm^-9
theta: 2.679519 rad
n: 7.07162e+16 cm^-3 = 7.07162e+22 m^-3
mu from band edge: -144.66 meV
T (K), n (cm^-3), ionised h (%), ionised k (%)
100  7.5227e+15  17.03  0.01
150  2.6119e+16  53.49  0.75
200  4.1922e+16  78.21  7.63
250  5.6620e+16  88.29  26.95
300  7.0716e+16  92.71  50.72
400  8.7888e+16  96.60  81.18
500  9.4131e+16  98.14  92.12
600  9.6457e+16  98.85  96.06
Largest Boltzmann error in n: 0.0451 %
Freeze-out at 40 K: N_A, n solved, n limit (cm^-3)
0.00e+00  2.18595e+13  2.18643e+13
1.00e+15  4.68261e+11  4.68485e+11
5.00e+16  7.68564e+05  7.68564e+05
7.00e+16  9.26726e+01  9.26726e+01
Mean binding energy: 93.5 meV
T*: 224.44 K; n there: 4.9000e+16 cm^-3
Mean level: T (K), n (cm^-3), error against two sites (%)
100  1.4285e+15  -81.01
300  7.6081e+16  +7.59
Splittings h, k: 10, 50 meV
n with excited states, 300 K: 6.4971e+16 cm^-3
n with g = 6, 300 K: 5.6188e+16 cm^-3
Change by excited states: -8.12 %
Change by g = 6: -20.54 %
```
